# Counting hexagonal and cubic layers in four SiC polytypes

## The problem

Silicon carbide crystallizes in many stacking sequences, called polytypes. Each is built from identical layers, and a layer can sit at one of three lateral positions, A, B or C. Neighbouring layers never share a position. One repeat of each of four polytypes reads

- 2H: AB
- 4H: ABCB
- 6H: ABCACB
- 3C: ABC

A layer is called hexagonal (h) if the layers just below and just above it have the same letter, and cubic (k) if they have different letters. The hexagonality is the fraction of hexagonal layers,

$$H=\frac{n_h}{n_h+n_k}.$$

Find $n_h$, $n_k$ and $H$ for each polytype. Then suppose that nitrogen donors, at a total density of $1\times10^{18}\ \mathrm{cm^{-3}}$, occupy carbon sites at random. How many sit on hexagonal and how many on cubic sites in 4H and 6H?

## A tempting solution

The class of a layer depends on three successive letters: XYX makes the middle layer hexagonal, and XYZ makes it cubic. To show that the crystal continues, write one repeat and add the first letter of the next. Then read off all the triples.

- 2H, ABA: the one triple is ABA, so $H=1/1=100\,\%$.
- 4H, ABCBA: the triples are ABC (k), BCB (h) and CBA (k), so $H=1/3=33\,\%$.
- 6H, ABCACBA: the triples are ABC (k), BCA (k), CAC (h), ACB (k) and CBA (k), so $H=1/5=20\,\%$.
- 3C, ABCA: the triples are ABC (k) and BCA (k), so $H=0/2=0$.

The end members look right: 2H is fully hexagonal and 3C fully cubic. The other two lie between them in a plausible order. For 4H the random donors would then divide into one third on h sites and two thirds on k sites.

## Where it fails

The starting point of a repeat is arbitrary, so $H$ must not depend on it. Write the same 4H crystal starting from its second layer: BCBA, followed by B. The triples of BCBAB are BCB (h), CBA (k) and BAB (h), which gives $H=2/3$. One crystal has produced two answers, 1/3 and 2/3.

The fault is in the number of triples. A string of $n+1$ letters has $n-1$ interior letters, but a repeat contains $n$ layers. The layer that begins the repeat stands at both ends of the string and is never in the middle of a triple, so it is never classified. In 4H and 6H, as written above, this lost layer is an A between two B layers, and it is hexagonal. In 2H the lost layer is hexagonal like the other one, and in 3C it is cubic like the rest. The end members therefore come out right by any such count and cannot reveal the error.

If the lost layer is hexagonal, the faulty count gives $(n_h-1)/(n-1)$ instead of $n_h/n$. Writing more repeats reduces the error without removing it. For $m$ repeats of 4H, starting and ending at A, it gives

$$\frac{2m-1}{4m-1},$$

which is $1/3$ for $m=1$ and $19/39=0.487$ for $m=10$, and tends to $1/2$ for a thick crystal.

## The right count

In a periodic crystal the last layer of one repeat lies directly below the first layer of the next. The letters should be read as a ring, in which every layer has two neighbours.

**2H, AB.** A lies between B and B: h. B lies between A and A: h. The pattern is hh, with $n_h=2$ and $n_k=0$.

**4H, ABCB.** The first layer, A, lies between B (the last letter, wrapped round) and B: h. The next, B, lies between A and C: k. Then C lies between B and B: h. The last layer, B, lies between C and A: k. The pattern is hkhk, with $n_h=2$ and $n_k=2$.

**6H, ABCACB.** In order, the neighbours are B and B (h), A and C (k), B and A (k), C and C (h), A and B (k), C and A (k). The pattern is hkkhkk, with $n_h=2$ and $n_k=4$.

**3C, ABC.** The neighbours are C and B, A and C, B and A, all different. The pattern is kkk, with $n_h=0$ and $n_k=3$.

Hence

$$H_{2\mathrm H}=\frac22=100\,\%,\qquad H_{4\mathrm H}=\frac24=50\,\%,$$

$$H_{6\mathrm H}=\frac26=33.3\,\%,\qquad H_{3\mathrm C}=\frac03=0.$$

## What h and k mean for the atoms

Let one layer consist of vertical Si–C pairs, with carbon above silicon, and let its letter give the lateral position of these pairs. The in-plane lattice constant is $a$, and the spacing of successive layers is $d$. Different letters are displaced laterally by $a/\sqrt3$.

For an ideal tetrahedron, the four bond vectors of an atom add to zero. If the vertical bond has length $u$, each of the three slanted bonds must therefore have a vertical component $u/3$ in the opposite direction. Going up one layer takes one vertical and one slanted bond, so

$$d=u+\frac u3=\frac{4u}{3},\qquad u=\frac{3d}{4}.$$

The slanted bond rises by $d/4$ and moves sideways by $a/\sqrt3$. Setting its length equal to $u$ gives

$$\frac{a^2}{3}+\frac{d^2}{16}=\frac{9d^2}{16}
\quad\Rightarrow\quad \frac{a^2}{3}=\frac{d^2}{2}
\quad\Rightarrow\quad d=a\sqrt{\frac23}.$$

Now look along a vertical bond in layer $i$. Its silicon atom has three slanted bonds down to carbon atoms of layer $i-1$, and its carbon atom has three up to silicon atoms of layer $i+1$. If those layers have the same letter, the two sets of three point in the same lateral directions and the bonds are eclipsed. If the letters differ, one set is turned by 60° relative to the other and the bonds are staggered. Thus h means eclipsed and k means staggered.

In this model of identical, equally spaced layers (a real crystal may relax its bond lengths slightly differently at h and k sites), the four nearest neighbours of a site do not distinguish the two cases: both have one vertical and three slanted bonds. The difference appears among the 12 nearest atoms of the same element. Six lie in the same plane, in opposite pairs. Three lie above, at lateral displacements that form a triangle, and three lie below. Inversion through the site carries the upper triangle into a lower triangle with reversed lateral displacements. Such a triangle is present when the two adjacent layers have different letters, so the 12 atoms are symmetric under inversion about a k site and not about an h site.

These statements concern lateral positions. A uniform stretch along the vertical axis changes bond lengths but no letter, and leaves $H$ unchanged.

## A second way to count

Give each upward step a sign: $+$ for A→B, B→C or C→A, and $-$ for the reverse. With the letters numbered 0, 1, 2 and $p_i$ the number of layer $i$,

$$p_{i+1}\equiv p_i+s_i \pmod 3,\qquad s_i=\pm1.$$

Adding the steps below and above layer $i$ gives

$$p_{i+1}-p_{i-1}\equiv s_{i-1}+s_i \pmod 3.$$

If the signs are opposite, the sum is zero and the outer letters agree: the layer is h. If the signs are equal, the sum is $\pm2$, which is not a multiple of 3, and the layer is k. Therefore

$$H=\frac{\text{number of sign changes round the repeat}}{\text{number of layers}}.$$

The signs are $+-$ for 2H, $++--$ for 4H, $+++---$ for 6H and $+++$ for 3C. The ring from the last sign back to the first must be included. The first three sequences each have two changes and 3C has none, which reproduces the four results.

The rule also shows how far the name of a polytype fixes $H$. A repeat must return to its starting letter, so the number of $+$ steps minus the number of $-$ steps must be a multiple of 3. With four layers this difference can be 0, $\pm2$ or $\pm4$, and 0 alone is allowed. Two plus and two minus signs can be arranged round a ring as $++--$ or as $+-+-$. The second is 2H written twice, so a true four-layer repeat has $H=1/2$.

With six layers the allowed differences are 0 and $\pm6$. The latter are 3C written twice. Three plus and three minus signs can have two, four or six changes round the ring, and six changes mean 2H written three times. Two values remain, $2/6$ and $4/6$. The sequence ABCBAB is an example of the second: its pattern is hkhkhh. Six layers and a hexagonal lattice do not by themselves give 33.3 %; the usual sequence ABCACB does.

## How many kinds of dopant site?

The letters h and k describe the stacking next to a site, but sites with the same letter can still differ further out.

In 2H, 4H and 6H, moving up by half a repeat reverses every step sign. A half turn about the vertical axis also reverses lateral displacements, and so restores the signs. The two operations together map the crystal onto itself, so a repeat of $n$ layers has at most $n/2$ kinds of carbon site: one in 2H, two in 4H and three in 6H. In 4H the two kinds are h and k.

In 6H the three are one h and two k, and the two k sites do differ. For the first B in ABCACB, the layer two below is also B, while the layer two above is A. For the following C, the layer two below is A and the layer two above is C. One site has a like atom at distance $2d$ directly below but not above; the other has it above but not below. Turning the crystal over cannot exchange them, because it would put carbon below silicon in the vertical pairs. In 3C a shift by one layer, with its lateral displacement, maps every layer onto the next, and there is one kind.

## Nitrogen on the carbon sites

For the example, assume the dimensions $a=0.308$ nm and $d=0.252$ nm. Each layer has one carbon atom per area $\sqrt3a^2/2$, so the density of carbon sites is

$$N_{\mathrm C}=\frac{1}{(\sqrt3/2)\,a^2d}
=\frac{1}{0.866\,(0.308)^2(0.252)\ \mathrm{nm^3}}
=4.83\times10^{22}\ \mathrm{cm^{-3}}.$$

The donors fill a fraction $10^{18}/(4.83\times10^{22})=2.07\times10^{-5}$ of these sites. Random occupation gives each class its share of the sites:

$$N_h=HN_D,\qquad N_k=(1-H)N_D.$$

In 4H this is $5.0\times10^{17}\ \mathrm{cm^{-3}}$ on each class. In 6H it is $3.3\times10^{17}\ \mathrm{cm^{-3}}$ on h sites and $6.7\times10^{17}\ \mathrm{cm^{-3}}$ on k sites, the latter divided equally between the two kinds. The faulty count would have put $3.3\times10^{17}\ \mathrm{cm^{-3}}$ on the h sites of 4H, one third too few.

### If the donors prefer one class

Suppose that a donor has an energy lower by $\Delta$ on a k site, with the same value for both kinds in 6H, and that the donors are in equilibrium at temperature $T$. At low filling, the occupation of a site is proportional to its Boltzmann factor. The numbers on h and k sites are then in the ratio $H:(1-H)e^{\Delta/k_BT}$, and the h share is

$$f_h=\frac{H}{H+(1-H)e^{\Delta/k_BT}}.$$

For $\Delta=0$ it returns $H$; for $\Delta\gg k_BT$ it tends to zero if the crystal has k sites. Take an assumed $\Delta=20$ meV and a growth temperature of 2500 K, where $k_BT=215.43$ meV. The exponential is $e^{0.0928}=1.097$, and

$$f_h(4\mathrm H)=\frac{0.5}{0.5+0.5(1.097)}=47.7\,\%,$$

$$f_h(6\mathrm H)=\frac{0.333}{0.333+0.667(1.097)}=31.3\,\%.$$

The shares fall by about 2 percentage points from their random values. The geometric hexagonality stays the same; what changes is the use of $H$ as a donor share. A larger $\Delta$, or equilibrium maintained to a lower temperature, would increase the departure.

### If the stacking has a fault

Let the part of the crystal above some plane slip sideways to the other allowed position. The step across the plane reverses its sign, and all other steps are unchanged. The two layers joined by this step both change class, since each compares the reversed sign with one that stayed the same. A kk pair becomes hh, an hh pair becomes kk, and an hk pair becomes kh. The net change in $n_h$ is thus $+2$, $-2$ or 0.

In 3C it is $+2$ and in 2H $-2$. In 6H it is 0 or $+2$, depending on the plane. In 4H every step joins an h and a k layer, so one such slip leaves the total count unchanged, although the local order is altered.

A film 10 µm thick, with its layers parallel to the surface, has $10\,000/0.252\approx39\,700$ layers. One slip across the whole film can change $H$ by at most $2/39\,700$, or 0.005 percentage points. This small average says nothing about the electrical effect of the fault, which depends on the local order.

## Beside real material

The lattice dimensions are assumed values close to those of SiC; the chosen spacing differs from the ideal $a\sqrt{2/3}=0.2515$ nm by 0.21 %, which does not affect the count. A nitrogen density of $10^{18}\ \mathrm{cm^{-3}}$ is a round value for the example, and conducting 4H substrates are often doped more heavily. The value is still far above that of the lightly doped layers, for example about 10 µm thick, that support the voltage in power devices. Real crystals need not satisfy the assumption of random occupation, and the 20 meV example shows a shift of about 2 percentage points for that assumed energy. Nor are $N_h$ and $N_k$ densities of free electrons: donors on different sites have different ionization energies, and the ionized fraction of each class needs a separate calculation. The numerical output below lists the patterns, the site counts and the example's values.

## Calculated quantities

```
Polytype: letters, step signs, pattern, n_h, n_k, hexagonality
2H: AB, +-, hh, 2, 0, 100.0 %
4H: ABCB, ++--, hkhk, 2, 2, 50.0 %
6H: ABCACB, +++---, hkkhkk, 2, 4, 33.3 %
3C: ABC, +++, kkk, 0, 3, 0.0 %
Polytype: site types per sublattice, change of n_h by one fault
2H: 1, [-2]
4H: 2, [0]
6H: 3, [0, 2]
3C: 1, [2]
15R hexagonality: 40.0 %
All sequences with a repeat of 2 layers: H = 100.0 %
All sequences with a repeat of 3 layers: H = 0.0 %
All sequences with a repeat of 4 layers: H = 50.0 %
All sequences with a repeat of 6 layers: H = 33.3 %, 66.7 %
In-plane lattice constant a: 0.308 nm
Layer spacing d: 0.252 nm; ideal: 0.2515 nm
Departure of d from ideal: 0.21 %
Carbon-site density: 4.830e+22 cm^-3
Total nitrogen density: 1.00e+18 cm^-3
Fraction of carbon sites filled: 2.07e-05
Assumed energy advantage of k sites: 20 meV
Growth temperature: 2500 K; kT: 215.4 meV
4H random: N_h = 5.000e+17 cm^-3, N_k = 5.000e+17 cm^-3
4H share on h sites: random 50.0 %, with preference 47.7 %
6H random: N_h = 3.333e+17 cm^-3, N_k = 6.667e+17 cm^-3
6H share on h sites: random 33.3 %, with preference 31.3 %
Layers in a 10 um film: 39683
Largest change of H by one fault: 0.0050 percentage points
```
